# Cooling a ballistic transistor at fixed barrier-top density

## The question

An n-channel transistor has a source on the left, a drain on the right, and between them a potential barrier controlled by a gate. The channel is a two-dimensional electron sheet in the $xy$ plane, with current along $x$. Assume the following.

- The conduction band is parabolic and isotropic, with effective mass $m$, one valley and two spin states.
- Electrons cross without scattering. One whose energy of motion along $x$ exceeds the barrier is transmitted with certainty; one with less is reflected.
- At the barrier top, states with $k_x>0$ are filled by the source and states with $k_x<0$ by the drain, each with its own Fermi level.
- The electron gas at the barrier top is nondegenerate, so Boltzmann factors replace Fermi functions.
- The total sheet density $n$ at the barrier top is **held fixed**. The gate voltage is readjusted whenever the temperature $T$ or the drain voltage $V$ changes.

The algebra uses atomic units, $\hbar=m_e=e=1$, so that $V$ is also an energy. Write $\Theta=k_{\rm B}T$. Let $I$ be the current per unit width, counted positive when electrons flow from source to drain. The barrier top lies an energy $\phi$ above the source Fermi level. A positive $V$ lowers the drain Fermi level by $V$.

For numbers take $m=0.05$, $n=2\times10^{9}\ \mathrm{cm^{-2}}$, a channel length $L=80$ nm, and $V=0.3$ V for saturation. The temperatures are 300 K and 75 K.

## (a) Find the density and mean velocity of the electrons coming from the source.

**Answer.** Measured from the source Fermi level, a state at the barrier top has energy $\phi+(k_x^2+k_y^2)/2m$. With two spins, the forward density is

$$n_+=2\int_{k_x>0}\frac{d^2k}{(2\pi)^2}\,e^{-\phi/\Theta}e^{-(k_x^2+k_y^2)/2m\Theta}.$$

The Gaussian integral over the whole plane is $2\pi m\Theta$, and half the plane gives $\pi m\Theta$. Therefore

$$n_+=\frac{m\Theta}{2\pi}e^{-\phi/\Theta}=\frac{D\Theta}{2}e^{-\phi/\Theta},\qquad D=\frac{m}{\pi},$$

where $D$ is the density of states per area and energy. The forward flux contains the extra factor $v_x=k_x/m$:

$$F_+=\frac{e^{-\phi/\Theta}}{2\pi^2}\int_0^\infty\frac{k_x}{m}e^{-k_x^2/2m\Theta}dk_x\int_{-\infty}^{\infty}e^{-k_y^2/2m\Theta}dk_y.$$

The first integral equals $\Theta$ and the second $\sqrt{2\pi m\Theta}$. Dividing flux by density gives the mean forward velocity

$$v_T=\frac{F_+}{n_+}=\frac{\Theta\sqrt{2\pi m\Theta}}{2\pi^2}\,\frac{2\pi}{m\Theta}=\sqrt{\frac{2\Theta}{\pi m}}.$$

The factor $e^{-\phi/\Theta}$ has cancelled. In a Boltzmann gas the barrier height sets how many electrons cross, but not their mean velocity.

## (b) Express the current through $n$, $V$ and $T$.

**Answer.** The drain Fermi level is lower by $V$, so the barrier stands $\phi+V$ above it. The backward stream has the same mean speed and the density $n_-=n_+e^{-V/\Theta}$. Hence

$$n=n_+\left(1+e^{-V/\Theta}\right),\qquad I=v_T(n_+-n_-)=v_Tn_+\left(1-e^{-V/\Theta}\right).$$

Dividing the second relation by the first eliminates $n_+$, and with it $\phi$. Multiplying numerator and denominator by $e^{V/2\Theta}$ then gives

$$I=nv_T\frac{e^{V/2\Theta}-e^{-V/2\Theta}}{e^{V/2\Theta}+e^{-V/2\Theta}}=nv_T\tanh\frac{V}{2\Theta}.$$

The hyperbolic tangent is the fractional imbalance $(n_+-n_-)/n$ between the two streams.

## (c) By what factors do the low-drain conductance and the saturation current change on cooling from 300 K to 75 K?

**Answer.** For $V\ll2\Theta$, $\tanh(V/2\Theta)\simeq V/2\Theta$, and the conductance per width is

$$G=\left.\frac{dI}{dV}\right|_{V=0}=\frac{nv_T}{2\Theta}=\frac{n}{\sqrt{2\pi m\Theta}}\propto T^{-1/2}.$$

For $V\gg2\Theta$ the hyperbolic tangent tends to one, and

$$I_{\rm sat}=nv_T=n\sqrt{\frac{2\Theta}{\pi m}}\propto T^{1/2}.$$

The temperature falls by a factor of four, so

$$\frac{G(75)}{G(300)}=4^{1/2}=2,\qquad \frac{I_{\rm sat}(75)}{I_{\rm sat}(300)}=4^{-1/2}=\frac12 .$$

Cooling halves the velocity in both cases. At low drain, a given small voltage also produces four times the imbalance between the streams, because the imbalance depends on $V/\Theta$. The product is $4\times\frac12=2$. In saturation the imbalance is already complete: nearly all $n$ electrons move forward, and only the loss of velocity remains.

## (d) Evaluate both quantities, and the barrier heights that the gate must provide.

**Answer.** At 300 K, $\Theta=0.02585$ eV and $v_T=2.406\times10^{7}$ cm/s. Restoring the elementary charge,

$$I_{\rm sat}=(1.602\times10^{-19})(2\times10^{9})(2.406\times10^{7})\ \mathrm{A/cm}=0.771\ \mathrm{\mu A/\mu m}.$$

Dividing by $2\Theta/e=0.0517$ V gives $G=14.9\ \mathrm{\mu S/\mu m}$. At 75 K, $\Theta=0.00646$ eV and $v_T=1.203\times10^{7}$ cm/s, and the same two steps give the second row.

| $T$ | $G$ | $I_{\rm sat}$ |
|---|---|---|
| 300 K | 14.9 µS/µm (1.49 nS/Å) | 0.771 µA/µm (0.0771 nA/Å) |
| 75 K | 29.8 µS/µm (2.98 nS/Å) | 0.386 µA/µm (0.0386 nA/Å) |

The chosen 0.3 V is well inside saturation: at 300 K, $V/2\Theta=5.8$, and the source supplies 99.999% of the barrier-top electrons. The low-drain law is more demanding at 75 K, where it needs $V\ll13$ mV.

The barrier follows from (a) and (b). At $V=0$ the two streams are equal, $n=D\Theta e^{-\phi/\Theta}$; in saturation $n=\frac12D\Theta e^{-\phi/\Theta}$. Thus

$$\phi_{\rm low}=\Theta\ln\frac{D\Theta}{n},\qquad \phi_{\rm sat}=\phi_{\rm low}-\Theta\ln2.$$

With $n/D\Theta=0.00370$ at 300 K and $0.0148$ at 75 K, $\phi_{\rm low}$ is 0.145 eV and 0.027 eV, while $\phi_{\rm sat}$ is 0.127 eV and 0.023 eV. The gate must therefore lower the barrier by more than 0.1 eV on cooling.

If the 300 K low-drain barrier were held instead, the density would change by

$$\frac{n(75)}{n(300)}=\frac14\exp\!\left(-\frac{3\phi_{\rm low}}{\Theta_{300}}\right),$$

because $\phi/\Theta$ grows fourfold. The density would fall to about $25\ \mathrm{cm^{-2}}$, and both the conductance and the saturation current would collapse. The factors in (c) belong to fixed density, not to fixed gate voltage.

## (e) At what drain voltage do the hot and cold devices carry equal currents?

**Answer.** Let $x=V/2\Theta_{300}$. At 75 K the argument of the hyperbolic tangent is $4x$, and the velocity is half as large. Equal currents require

$$2\tanh x=\tanh4x.$$

Put $t=\tanh x$. Applying the double-angle rule $\tanh2x=2t/(1+t^2)$ twice gives

$$\tanh4x=\frac{4t/(1+t^2)}{1+4t^2/(1+t^2)^2}=\frac{4t(1+t^2)}{1+6t^2+t^4}.$$

Setting this equal to $2t$ and dividing by $2t\neq0$,

$$2+2t^2=1+6t^2+t^4\quad\Longrightarrow\quad t^4+4t^2-1=0.$$

The positive root is $t^2=\sqrt5-2$, so $t=0.486$ and $x=0.531$. The crossing voltage is

$$V_\times=2(0.02585\ \mathrm{V})(0.531)=0.0274\ \mathrm{V}.$$

There is one positive root, hence one crossing. Below 27 mV the cold device carries more current; above it, the hot one does.

## (f) What happens to the two ratios when the electron gas is strongly degenerate?

**Answer.** Take the limit $\Theta\to0$ at fixed $n$. In polar coordinates the angular integral of $\cos\beta$ over the forward half-plane is 2. With $dE=k\,dk/m$ and occupation $f$, the forward flux is

$$F_+=\frac{1}{2\pi^2}\int k\,dk\,\frac{k}{m}f\times2=\frac1{\pi^2}\int k f\,dE.$$

At low drain both half-planes are filled to $k_F$, and $n=k_F^2/2\pi$. The net flux comes from an energy window of width $V$ at the Fermi level, so

$$G=\frac{k_F}{\pi^2}=\frac{\sqrt{2\pi n}}{\pi^2}.$$

In saturation only the forward half-plane is filled, to a larger radius $k_s$ with $n=k_s^2/4\pi$, and

$$I_{\rm sat}=\frac1{\pi^2}\int_0^{k_s}\frac{k^2}{m}\,dk=\frac{k_s^3}{3\pi^2m}=\frac{(4\pi n)^{3/2}}{3\pi^2m}.$$

Neither result contains the temperature, so both ratios tend to one. The Pauli principle, not heat, now sets the electron velocities.

Between the limits, the integrals of (a) can be evaluated numerically with Fermi functions, choosing $\phi$ to give the required density. At $2\times10^{9}\ \mathrm{cm^{-2}}$ the ratios are 1.995 for $G$ and 0.502 for $I_{\rm sat}$, so Boltzmann statistics is adequate. At $10^{12}\ \mathrm{cm^{-2}}$ they are 1.15 and 0.93, and the square-root laws have largely disappeared.

## (g) How much could scattering alter the ratios?

**Answer.** Let $\lambda$ be the mean free path for backscattering, taken as one value for all electrons. In a flat channel the forward and backward fluxes then obey

$$\frac{dF_+}{dx}=\frac{dF_-}{dx}=-\frac{F_+-F_-}{\lambda}.$$

The difference $J=F_+-F_-$ is therefore constant. If nothing enters from the drain, $F_-(L)=0$ and $F_+(L)=J$. Integrating back to the source gives $F_+(0)=J(1+L/\lambda)$, and the transmitted fraction is

$$P(L)=\frac{J}{F_+(0)}=\frac{\lambda}{\lambda+L}.$$

At low drain the two contacts inject nearly equal fluxes. The forward and backward streams at the barrier top are then nearly equal too, with or without scattering, so each injected flux is close to $nv_T/2$. The injected fluxes differ by $(nv_T/2)(V/\Theta)$, and a fraction $P(L)$ of this difference is transmitted. The conductance at fixed density is therefore multiplied by $P(L)$. In a long channel this must become the mobility law $G=n\mu/L$. Since $P\simeq\lambda/L$ there,

$$\frac{nv_T}{2\Theta}\frac{\lambda}{L}=\frac{n\mu}{L}\quad\Longrightarrow\quad\lambda=\frac{2\Theta\mu}{v_T}.$$

In saturation, a simple estimate counts only scattering within the distance $\ell$ over which the barrier falls by $\Theta$ on the drain side; electrons scattered further down are less likely to return, and their return is neglected. If the source injects a flux $F$, a part $(1-P)F$ comes back. Then $n=(2-P)F/v_T$ and $I=PF$, so

$$I_{\rm sat}=nv_T\frac{P(\ell)}{2-P(\ell)}=nv_T\frac{\lambda}{\lambda+2\ell}.$$

To find $\ell$, take the model barrier

$$U(x)=B-\frac{B\sinh[(L-x)/\Lambda]+(B+V)\sinh(x/\Lambda)}{\sinh(L/\Lambda)},$$

with $\Lambda=8$ nm. Here $U$ is measured from the source band edge, and $B=\phi+0.1$ eV. For 80 nm the peak of $U$ lies less than 5 meV below $B$, so the source Fermi level, which is $\phi$ below the peak, is close to 0.1 eV above that edge. At 0.3 V the profile gives $\ell\approx21$ nm at 300 K and 14 nm at 75 K.

A rough mobility of $10^4\ \mathrm{cm^2/Vs}$ at 300 K gives $\lambda=215$ nm. If the whole 80 nm were flat, the factor multiplying $G$ would be 0.73. The factor multiplying $I_{\rm sat}$ is 0.84. Two assumed mobilities at 75 K serve as examples:

| Mobility at 75 K | $\lambda$ | $G$ ratio, flat channel | $I_{\rm sat}$ ratio |
|---|---|---|---|
| unchanged | 107 nm | 1.57 | 0.47 |
| four times larger | 430 nm | 2.31 | 0.56 |

The flat channel overstates the effect on $G$ if collisions return the electrons to the local thermal distribution. A thin slice then contributes a resistance inversely proportional to its density. Near the top of the model barrier at low drain, the density grows as $n\,e^{(U_{\rm max}-U)/\Theta}$ as $U$ falls, so most of the scattering resistance arises there. Adding the slices replaces $L$ in $P(L)$ by

$$L_{\rm eff}=\int_0^L e^{-(U_{\rm max}-U)/\Theta}\,dx,$$

which is about 40 nm at 300 K and 31 nm at 75 K. The two $G$ ratios then become 1.84 and 2.21. If collisions only reversed $k_x$, an electron above the barrier would stay above it, the whole length would count, and the flat-channel ratios would return. The saturation estimate depends on the collisions in the same way. With collisions that restore the local thermal distribution, the model barrier gives a factor 0.86 at 300 K and $I_{\rm sat}$ ratios of 0.47 and 0.55, close to the table. If collisions only reversed $k_x$, the whole distance from peak to drain, 43 to 45 nm, would replace $\ell$; the factor would be 0.71 and the ratios 0.38 and 0.58. The ideal ratio can thus be missed in either direction, depending on how the mean free path changes with temperature.

## (h) Judge the model for a real device. Consider tunnelling, band shape and operating regime.

**Answer.** The parameters are rough values in the regime of a III-V quantum-well high-electron-mobility transistor below threshold. The density is far from that of the on-state, which is roughly $10^{12}\ \mathrm{cm^{-2}}$; there, part (f) shows that the factors 2 and ½ do not apply. At the chosen density and 80 nm, scattering moves the conductance ratio more than the other effects sized here: to about 8% below or 11% above the ballistic value, for the two assumed mobilities, the model barrier and collisions that restore the local thermal distribution.

Shortening the channel reduces scattering but admits tunnelling. This can be sized by solving the wave equation for $U(x)$ in thin constant slices and averaging the transmission with Boltzmann weights. The result is compared with the classical flux over a barrier of the same height; the density is not readjusted. For 80 nm, the quantum flux divided by the classical flux is:

| $T$ | low drain | saturation |
|---|---|---|
| 300 K | 0.990 | 0.996 |
| 75 K | 1.008 | 1.028 |

A value below one means that reflection of electrons above the barrier outweighs tunnelling below it. Fermi weights lower the 75 K entries slightly, to 1.006 and 1.025. At 75 K and low drain, a 40 nm channel with the same $B$ has its peak 21 meV below $B$, only about $\Theta$ above the source Fermi level. The Boltzmann-weighted ratio is then about 1.8, but it overstates the tunnelling, because Boltzmann factors overcount the electrons at and below the Fermi level. Fermi weights reduce it to about 1.25. That barrier, however, is too low for the required density. Raising $B$ to 0.152 eV puts the peak $\phi_{\rm low}$ above the source Fermi level and sharpens it, and the Fermi-weighted ratio becomes about 1.9. In this model tunnelling is not negligible at 40 nm and 75 K.

A nonparabolic band, $E(1+\alpha E)=k^2/2m$ with a rough $\alpha=1\ \mathrm{eV^{-1}}$, multiplies $v_T$ by 0.969 at 300 K and 0.992 at 75 K. Both ratios rise by the factor $0.992/0.969=1.024$, to 2.05 and 0.51.

Finally, at 0.3 V the conduction band falls by at most $0.127+0.1+0.3=0.527$ eV from barrier to drain. This is less than a rough gap of 0.7 eV, so the valence band under the barrier does not overlap the drain conduction band, and direct band-to-band tunnelling between them is closed.

Numerical values quoted here were computed with a short program.
